# Density of an ohmically heated homogeneous capacitive discharge

## The premises

**Student:** The plasma density of a symmetric capacitive discharge with ohmic heating is supposed to be proportional to the voltage amplitude. But the power in a resistor goes as the square of the voltage, and the losses of a plasma go as its density. Why isn't the density quadratic in the voltage?

**Lecturer:** Because the sheaths, acting as a capacitor, set the current, and the resistance of the plasma falls as its density rises. To see the effect we need the relation between voltage and electron motion, the particle balance, and the power balance of the electrons.

We use SI units. The elementary charge is $e>0$, the electron mass is $m$ and the ion mass is $M$. The electron temperature $T_e$ and all energies written $\mathcal E$ are in volts, so that $eT_e$ and $e\mathcal E$ are in joules. Two equal plane electrodes, $a$ at $x=0$ and $b$ at $x=l$, bound the discharge, and nothing varies along them. The gap voltage $V(t)$ is the potential of $a$ minus that of $b$. It is sinusoidal, with amplitude $V_1$, angular frequency $\omega$ and no dc part. We seek the periodic steady state. Angle brackets denote the average over a period, and powers are per unit electrode area.

There are five premises.

1. The ions are singly charged and of one kind. Their density $n$ is constant in time and uniform across the whole gap. Each electrode receives the ion flux $nu_B$, where $u_B=\sqrt{eT_e/M}$ is the Bohm speed.
2. The electron density is $n$ in a central slab and zero in two sheaths, of thicknesses $s_a(t)$ and $s_b(t)$, next to the electrodes. The field is electrostatic.
3. The electrons in the slab are Maxwellian with a constant, uniform $T_e$. They drift with velocity $u$ and feel a friction against the gas, with a constant momentum transfer frequency $\nu$. The work done against this friction is their sole source of heat.
4. Particles that cross the sheaths count in the mean balances of particles and energy, but are left out of the radio-frequency current. Electrons escape as from a Maxwellian at rest, over the potential barrier made by the space charge of the sheath.
5. Electron–ion pairs are made by electron impact on a gas of uniform density $n_g$, with a rate coefficient $K_{iz}(T_e)$. They are lost at the electrodes, which emit nothing, and there is no recombination in the volume.

**Student:** I object to the first one. Ions that accelerate through a sheath at constant flux thin out.

**Lecturer:** The first premise replaces the ion equation of motion by a prescribed density and a prescribed flux. That defines the homogeneous model, and every result below is a statement about the model so defined.

## Field and electron motion

**Lecturer:** Start with Gauss's law. The slab is neutral, so its field $E_b(t)$ is uniform. In the sheaths $\partial E/\partial x=en/\varepsilon_0$, and the field is continuous at the two edges. Hence

$$E=\begin{cases}E_b+\dfrac{en}{\varepsilon_0}(x-s_a), & 0<x<s_a,\\ E_b, & s_a<x<l-s_b,\\ E_b+\dfrac{en}{\varepsilon_0}(x-l+s_b), & l-s_b<x<l.\end{cases}\tag{1}$$

The gap voltage is the integral of $E$ from $0$ to $l$:

$$V=E_bl-\Phi_a+\Phi_b,\qquad \Phi_{a,b}=\frac{en\,s_{a,b}^2}{2\varepsilon_0}.\tag{2}$$

Here $\Phi_a$ and $\Phi_b$ are the potential drops made by the space charge of the two sheaths. They are the barriers of premise 4.

**Student:** That leaves two unknown thicknesses and an unknown drift. What ties them together?

**Lecturer:** Charge conservation. Together with Gauss's law it makes the sum of conduction current and displacement current independent of $x$. The sheaths carry displacement current, and the slab carries the electron current $-enu$ as well. With a dot for the time derivative, the totals in sheath $a$, in the slab and in sheath $b$ are

$$\varepsilon_0\dot E_b-en\dot s_a=\varepsilon_0\dot E_b-enu=\varepsilon_0\dot E_b+en\dot s_b.$$

So $u$ is uniform, $\dot s_a=u$ and $\dot s_b=-u$. The sum $s_a+s_b$ is a constant, which we call $2\bar s$, and we can write

$$s_a=\bar s+\xi,\qquad s_b=\bar s-\xi,\qquad u=\dot\xi,\qquad d=l-2\bar s.\tag{3}$$

The electrons form a rigid slab of constant thickness $d$, displaced by $\xi(t)$ from the middle of the gap.

**Student:** Each sheath voltage is quadratic in its thickness. A sinusoidal voltage should then produce harmonics in the motion.

**Lecturer:** The squares cancel between the two sheaths. From (2) and (3),

$$\Phi_b-\Phi_a=\frac{en}{2\varepsilon_0}\left[(\bar s-\xi)^2-(\bar s+\xi)^2\right]=-\frac{2en\bar s}{\varepsilon_0}\,\xi .$$

The pressure and the drift are uniform in the slab, so the electron momentum equation has no gradient terms:

$$m\left(\ddot\xi+\nu\dot\xi\right)=-eE_b.\tag{4}$$

Put both into (2):

$$V=-\frac{ml}{e}\left(\ddot\xi+\nu\dot\xi\right)-\frac{2en\bar s}{\varepsilon_0}\,\xi.\tag{5}$$

This is a linear damped oscillator with constant coefficients. Its free solutions decay because $\nu>0$, and its periodic solution is a sinusoid with zero mean. Write it as $\xi=s_0\sin\theta$, where $\theta$ is $\omega t$ plus a constant phase. Both sheaths then have the mean thickness $\bar s$, and they repeat each other half a period apart.

Inserting the sinusoid into (5) gives $V=-(V_s-V_L)\sin\theta-V_R\cos\theta$, with

$$V_s=\frac{2en\bar s s_0}{\varepsilon_0},\qquad V_L=\frac{ml\omega^2s_0}{e},\qquad V_R=\frac{ml\nu\omega s_0}{e}.\tag{6}$$

The first is the amplitude of the combined sheath voltage $\Phi_b-\Phi_a$. The second comes from electron inertia and the third from friction. The amplitudes obey $V_1^2=(V_s-V_L)^2+V_R^2$. For $V_1^2>V_L^2+V_R^2$ one of the two roots for $V_s$ is negative and must be discarded, which leaves

$$V_s=V_L+\sqrt{V_1^2-V_R^2}.\tag{7}$$

When $V_1$ is much larger than $V_L$ and $V_R$, this reduces to $V_s=V_1$: the sheaths take up the gap voltage.

## The mean sheath thickness

**Student:** You still have two lengths, $\bar s$ and $s_0$. If you set them equal, the barrier vanishes once per period. What entitles you to that?

**Lecturer:** The electron loss has to match the ion loss, and that limits their ratio $r=\bar s/s_0$. A thickness cannot be negative, so $r\ge1$. From (2), (3) and (6),

$$\Phi_a=\frac{V_s}{4r}\,(r+\sin\theta)^2.\tag{8}$$

An electron crosses a barrier $\Phi$ if its velocity $v$ toward the electrode exceeds $v_\Phi=\sqrt{2e\Phi/m}$. The Maxwellian flux of such electrons is

$$\Gamma_e=n\sqrt{\frac{m}{2\pi eT_e}}\int_{v_\Phi}^\infty v\,\exp\!\left(-\frac{mv^2}{2eT_e}\right)dv=\frac{n\bar v}{4}\exp\!\left(-\frac{\Phi}{T_e}\right),$$

where $\bar v=\sqrt{8eT_e/\pi m}$ is the mean speed. In the steady state electrons and ions leave at the same mean rate, and by symmetry the two electrodes share each loss equally. Therefore $\langle\Gamma_e\rangle=nu_B$. Since $4u_B/\bar v=\sqrt{2\pi m/M}$, this condition reads

$$\left\langle\exp\!\left(-\frac{\Phi_a}{T_e}\right)\right\rangle=\exp\!\left(-\frac{\Phi_f}{T_e}\right),\qquad \Phi_f=\frac{T_e}{2}\ln\frac{M}{2\pi m}.\tag{9}$$

The voltage $\Phi_f$ is the constant barrier that would balance the two fluxes.

An average cannot exceed the largest value of the quantity averaged. So the lowest barrier of the cycle, $\Phi_{\min}=V_s(r-1)^2/4r$, cannot exceed $\Phi_f$. Taking square roots,

$$\sqrt r-\frac{1}{\sqrt r}\le2\sqrt{\frac{\Phi_f}{V_s}}.\tag{10}$$

The left side vanishes at $r=1$ and increases with $r$. If $\sqrt{\Phi_f/V_s}\ll1$, then $r$ is forced close to one. That is the justification for setting $\bar s=s_0$. We shall carry $r$ along and take the limit at the end.

## Heating

**Lecturer:** The field in the slab does work on the electrons at the rate $-enuE_b$ per unit volume. Use (4), multiply by the slab thickness and average:

$$S_{\mathrm{ohm}}=nd\,\left\langle mu\dot u+m\nu u^2\right\rangle .$$

The first term is the time derivative of $mu^2/2$ and averages to zero. In the second, $u=\omega s_0\cos\theta$ and $\langle\cos^2\theta\rangle=1/2$. Thus

$$S_{\mathrm{ohm}}=\frac12\,nm\nu\omega^2s_0^2\,d=\frac12\,J_1^2\,\frac{m\nu d}{e^2n},\tag{11}$$

where $J_1=en\omega s_0$ is the amplitude of the electron current density. The second form is the Joule heating of a slab with resistivity $m\nu/e^2n$. No condition on the ratio $\nu/\omega$ has been used.

**Student:** The sheath edges move, and a particle that bounces off a moving wall changes its energy. Doesn't that contradict your premise that friction supplies all the heat?

**Lecturer:** Look at how they move. The edges are at $x=s_a$ and $x=l-s_b$, and by (3) both have the velocity $u$ of the electron fluid. In the frame of that fluid they are at rest. A reflection reverses an electron's normal velocity relative to the edge, and so it preserves the speed relative to the fluid. The thermal energy is made of those relative speeds, so a reflection leaves it unchanged.

## Losses

**Lecturer:** Ionization takes place where the electrons are, in the thickness $d$, and ions leave through two surfaces. The particle balance is

$$n\,n_gK_{iz}\,d=2nu_B,\qquad\text{or}\qquad\frac{K_{iz}(T_e)}{u_B(T_e)}=\frac{2}{n_gd}.\tag{12}$$

The plasma density cancels. This equation fixes $T_e$ in terms of $n_gd$.

Now label the kinds of electron collision by $j$, including ionization, excitation and elastic recoil. Each has a rate coefficient $K_j(T_e)$ and takes a mean energy $e\mathcal E_j$ from the electron. Define the collisional energy loss per pair by

$$\mathcal E_c=\frac{1}{K_{iz}}\sum_jK_j\mathcal E_j ,$$

which for a given gas is a function of $T_e$. The collisional power loss is $e\,n\,n_gd\,K_{iz}\mathcal E_c$, and by (12) this equals $2enu_B\mathcal E_c$.

**Student:** The escaping electrons carry energy away too, and they are the fast ones.

**Lecturer:** They do, and the flux integral gives the amount. Let $\mathcal E_x=mv^2/2e$ be the energy of the motion toward the electrode. Since $v\,dv$ is proportional to $d\mathcal E_x$, the flux is distributed as $\exp(-\mathcal E_x/T_e)\,d\mathcal E_x$. The part with $\mathcal E_x>\Phi$ has the mean energy $\Phi+T_e$. The two transverse directions add $T_e/2$ each. An escaping electron therefore removes $2T_e+\Phi$ from the slab, on average.

The barrier varies in time, so we weight it with the escaping flux. The weight is

$$w=\frac{\Gamma_e}{nu_B}=\exp\!\left(\frac{\Phi_f-\Phi_a}{T_e}\right),$$

and $\langle w\rangle=1$ by (9). The mean barrier at escape is $\Phi_e=\langle w\Phi_a\rangle$. The electrons as a whole then lose the power

$$S_{\mathrm{loss}}=2enu_B\mathcal E_T,\qquad \mathcal E_T=\mathcal E_c+2T_e+\Phi_e.\tag{13}$$

So $\mathcal E_T$ is the collisional energy plus the electron kinetic energy lost per ion pair.

**Student:** Then $\mathcal E_T$ hides a sheath voltage. If $\Phi_e$ grows in proportion to $V_1$, your linear law is gone.

**Lecturer:** It cannot grow that way. For every positive $w$ we have $w\ln w\ge w-1$. Averaging this inequality gives

$$\frac{\Phi_f-\Phi_e}{T_e}=\langle w\ln w\rangle\ge\langle w\rangle-1=0 .$$

Hence $0\le\Phi_e\le\Phi_f$ at any drive. At a given $T_e$, the voltage can change $\mathcal E_T$ by at most $\Phi_f$. When $\mathcal E_T\gg\Phi_f$ we may treat $\mathcal E_T$ as independent of $V_1$.

**Student:** And the ions? They fall through the whole sheath voltage, and that energy appears nowhere.

**Lecturer:** They take it from the sheath field, whereas (13) is the account of the electrons. What the escaping electrons give up to that field is already in it, as $\Phi_e$. The energy of the ions at the electrodes is not a loss from the electrons and does not belong in $\mathcal E_T$.

## The density law

**Lecturer:** In the steady state the electrons lose what they gain. Equate (11) and (13):

$$\frac12\,nm\nu\omega^2s_0^2\,d=2enu_B\mathcal E_T .$$

**Student:** The density has cancelled again. Neither balance determines it.

**Lecturer:** The power balance determines the amplitude of the motion:

$$s_0^2=\frac{4eu_B\mathcal E_T}{m\nu\omega^2d}.\tag{14}$$

Each electron has to oscillate strongly enough to pay for its share of the losses. The density comes from Gauss's law, because it takes a definite space charge to hold the voltage $V_s$ across sheaths of that size. With $\bar s=rs_0$, the first relation in (6) gives $n=\varepsilon_0V_s/(2ers_0^2)$. Insert (14):

$$n=\frac{\varepsilon_0m\nu d\,\omega^2V_s}{8e^2u_B\mathcal E_T\,r}.\tag{15}$$

This follows from the five premises. Now add two conditions. The first is $V_1\gg V_L,V_R$, so that $V_s\to V_1$ by (7). The second is $\sqrt{\Phi_f/V_1}\ll1$, so that $r\to1$ by (10). The result is

$$\boxed{\,n=\frac{\varepsilon_0m\nu d\,\omega^2V_1}{8e^2u_B\mathcal E_T}\,}\tag{16}$$

The factor $\varepsilon_0m\omega^2/e^2$ is the density at which the electron plasma frequency equals $\omega$. The remaining factors, $\nu d/u_B$ and $V_1/8\mathcal E_T$, are pure numbers.

**Student:** I still want to see where my resistor argument went wrong.

**Lecturer:** In the same limit the two sheaths form a capacitor with capacitance $\varepsilon_0/2s_0$ per unit area, and $s_0^2=\varepsilon_0V_1/2en$. The current is then given by

$$J_1^2=e^2n^2\omega^2s_0^2=\tfrac12\,\varepsilon_0\,e\,n\,\omega^2V_1 .$$

At a fixed voltage a denser plasma has thinner sheaths and draws more current, while its resistivity falls as $1/n$. The two effects cancel in (11):

$$S_{\mathrm{ohm}}=\frac{\varepsilon_0m\nu d\,\omega^2V_1}{4e}.\tag{17}$$

At a fixed slab thickness $d$, the heating is linear in $V_1$ and independent of $n$, and the loss (13) is linear in $n$. They meet at the density (16). Along the steady states the current does grow as $V_1$, and its square as $V_1^2$, but the resistance falls as $1/V_1$. Your argument held the resistance fixed.

**Student:** But what I hold fixed is the electrode spacing $l$. If the sheaths grow with the voltage, $d$ shrinks, and (16) is no longer linear.

**Lecturer:** In this limit they do not grow. With $r=1$, the equations (12), (14) and $l=d+2s_0$ determine $T_e$, $d$ and $s_0$. For $\mathcal E_T\gg\Phi_f$ none of them contains $V_1$. Raising the voltage at a fixed spacing therefore raises the density in proportion, and leaves the temperature and the sheath thickness as they were.

The frequency dependence is simplest at fixed $d$ and fixed gas density. Then $T_e$ is fixed by (12), the amplitude $s_0$ falls as $1/\omega$ by (14), and the density grows as $\omega^2V_1$.

## A numerical illustration

**Student:** Then try it on nitrogen at 200 mTorr and 27 MHz, and show me how well your two conditions are met.

**Lecturer:** Take a gas temperature $T_g$ of 300 K, a voltage amplitude of 1000 V and a slab thickness of 30 mm. The ion is $\mathrm{N_2^+}$, with a mass of 28 amu.

For the collisions we use a model gas with assumed parameters, so the results belong to the model and are not data for nitrogen. We assume $\nu=n_gK_m$, with $K_m$ equal to 10⁻¹³ m³/s. We assume $K_{iz}=K_0\exp(-\mathcal E_{iz}/T_e)$, with $K_0$ equal to 10⁻¹⁴ m³/s and $\mathcal E_{iz}$ equal to 15 V. For the loss per pair $\mathcal E_T$ we assume 400 V.

The ideal gas law gives $n_g=p/k_BT_g$ at the pressure $p$. The ratio $K_{iz}/u_B$ rises with $T_e$ up to $T_e=2\mathcal E_{iz}$, and we take the root of (12) on that rising branch. With $r=1$ and $V_s=V_1$ the results are these.

| Quantity | Obtained from | Value |
|---|---|---|
| Gas density $n_g$ | ideal gas law | 6.44 × 10²¹ m⁻³ |
| Angular frequency $\omega$ | $2\pi$ times the frequency | 1.70 × 10⁸ s⁻¹ |
| Collision frequency $\nu$ | $n_gK_m$ | 6.44 × 10⁸ s⁻¹ |
| Electron temperature $T_e$ | (12) | 2.60 V |
| Bohm speed $u_B$ | $\sqrt{eT_e/M}$ | 2990 m/s |
| Oscillation amplitude $s_0$ | (14) | 1.23 mm |
| Electrode spacing $l$ | $d+2s_0$ | 32.5 mm |
| **Plasma density $n$** | (16) | **1.82 × 10¹⁶ m⁻³** |
| Current amplitude $J_1$ | $en\omega s_0$ | 610 A/m² |
| Ohmic power $S_{\mathrm{ohm}}$ | (17) | 7000 W/m² |

The ion current $enu_B$, which premise 4 left out of the radio-frequency current, is 1.4 percent of $J_1$. The barrier $\Phi_f$ is 11.7 V, or 2.9 percent of $\mathcal E_T$. For the first condition, $V_L$ is 6.54 V and $V_R$ is 24.8 V, to be compared with 1000 V. For the second, $\sqrt{\Phi_f/V_1}$ is 0.11.

**Student:** That square root is larger than either voltage ratio. What does it do to the density?

**Lecturer:** We can find out from (15). Keep $d$ and $\mathcal E_T$ as they are, so that $T_e$ and $s_0$ do not change, and let the spacing be $l=d+2rs_0$. Then (6) and (7) give $V_s$ as a function of $r$, and the flux balance (9), with the barrier (8), becomes a single equation for $r$.

Its numerical solution is $r=$ 1.15, with $V_s$ higher than $V_1$ by 0.63 percent. The lowest barrier of the cycle is 4.93 V, below $\Phi_f$ as required. Equation (15) then gives a density of 1.60 × 10¹⁶ m⁻³. That is 13 percent below the 1.82 × 10¹⁶ m⁻³ of the limiting law (16), and the larger of the two corrections comes from the sheath thickness that remains when the barrier is lowest.